# Why ten years of inverse-frequency noise adds so little rms: a program that tests the result

```python
"""
Result under test: for a one-sided spectrum S(f) = K/f with sharp cutoffs,
variance = K ln(f_high/f_low). With f_high = 1 MHz, lowering f_low from
1 Hz to 1/(10 years) raises the rms by a factor of only about 1.55.

K      : relative current-noise strength (dimensionless)
f      : ordinary frequency in Hz
tau    : relaxation time of a fluctuator, tau0*exp(barrier/(kB*T))
Example: amorphous phase-change memory cell, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import poisson


def integrate_log_pieces(func, low, high):
    """Integrate func over a wide positive range, piece by piece."""
    count = int(np.ceil(np.log10(high / low))) + 1
    edges = np.geomspace(low, high, count)
    return sum(quad(func, a, b, epsabs=0, epsrel=1e-10)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def power_area(exponent, low, high):
    """Area under f**(-exponent), exponent different from one."""
    p = 1.0 - exponent
    return (high**p - low**p) / p


# Inputs
f_high = 1.0e6
f_short = 1.0
ten_years = 10 * const.Julian_year
f_long = 1.0 / ten_years
K = 1.0e-5
resistance = 1.0e6
voltage = 0.1
temperature = 300.0
hot_temperature = const.convert_temperature(85.0, "Celsius", "Kelvin")
tau0 = 1.0e-13
drift_exponent = 0.1
step = 0.01
kB_eV = const.k / const.e

# Main result, checked by integrating the spectrum
log_short = np.log(f_high / f_short)
log_long = np.log(f_high / f_long)
ratio = np.sqrt(log_long / log_short)
area_short = integrate_log_pieces(lambda f: K / f, f_short, f_high)
area_long = integrate_log_pieces(lambda f: K / f, f_long, f_high)
assert abs(area_short / (K * log_short) - 1) < 1e-8
assert abs(area_long / (K * log_long) - 1) < 1e-8
assert abs(np.sqrt(area_long / area_short) - 1.55) < 0.01
rms_short = np.sqrt(K * log_short)
rms_long = np.sqrt(K * log_long)

# Lower cutoff that would double the rms
f_double = f_high * (f_short / f_high)**4
area_double = integrate_log_pieces(lambda f: K / f, f_double, f_high)
assert abs(np.sqrt(area_double / area_short) - 2) < 1e-7
ratio_khz = np.sqrt(np.log(1e3 / f_long) / np.log(1e3 / f_short))

# Spectrum of one fluctuator from its exponential correlation function
for omega_tau in (0.3, 1.0, 4.0):
    transform = 4 * quad(lambda t: np.exp(-t) * np.cos(omega_tau * t),
                         0, 50, limit=500)[0]
    assert abs(transform - 4 / (1 + omega_tau**2)) < 1e-7

# Flat barrier distribution: numerical sum gives density*kB*T/f
barrier = np.linspace(0.2, 1.7, 60001)
density = K / (kB_eV * temperature)


def probed_barrier(f, T):
    return kB_eV * T * np.log(1 / (2 * np.pi * f * tau0))


for T in (temperature, hot_temperature):
    tau = tau0 * np.exp(barrier / (kB_eV * T))
    for f in (f_long, f_short, f_high):
        integrand = density * 4 * tau / (1 + (2 * np.pi * f * tau)**2)
        spectrum = np.sum((integrand[1:] + integrand[:-1])
                          * np.diff(barrier)) / 2
        # finite barrier range removes about 0.1 percent at the edges
        assert abs(spectrum * f / (density * kB_eV * T) - 1) < 3e-3
        peak = barrier[np.argmax(integrand)]
        assert abs(peak - probed_barrier(f, T)) < 1e-4
hot_rms_factor = np.sqrt(hot_temperature / temperature)

# Record of finite length with its mean subtracted
record_constant = np.log(2 * np.pi) + np.euler_gamma - 1.5
upper = 200
record_area = sum(quad(lambda u: (1 - np.sinc(u)**2) / u, n, n + 1)[0]
                  for n in range(upper))
assert abs(record_area - np.log(upper) - record_constant) < 1e-4
ratio_record = np.sqrt((log_long + record_constant)
                       / (log_short + record_constant))

# Synthetic 1/f time series (unit K, unit sampling step)
rng = np.random.default_rng(12)
samples = 2**20
lengths = (64, 16384)
measured = np.zeros(2)
repeats = 8
for _ in range(repeats):
    k = np.arange(1, samples // 2 + 1)
    modes = np.zeros(samples // 2 + 1, dtype=complex)
    modes[1:] = (rng.normal(size=k.size)
                 + 1j * rng.normal(size=k.size)) / (2 * np.sqrt(k))
    series = np.fft.irfft(modes, samples) * samples
    for i, length in enumerate(lengths):
        measured[i] += series.reshape(-1, length).var(axis=1).mean() / repeats
predicted = np.log(0.5 * np.array(lengths)) + record_constant
# statistical error of the mean for the longer records is about 0.7 percent
assert np.all(np.abs(measured / predicted - 1) < 0.03)

# Non-ideal exponents
ratio_exponent = {}
for a in (0.9, 1.1):
    areas = [power_area(a, low, f_high) for low in (f_short, f_long)]
    numeric = [integrate_log_pieces(lambda f: f**(-a), low, f_high)
               for low in (f_short, f_long)]
    assert np.allclose(areas, numeric, rtol=1e-7)
    ratio_exponent[a] = np.sqrt(areas[1] / areas[0])

# Structural drift from 1 s to ten years
drift_log = drift_exponent * np.log(ten_years / 1.0)
drift_numeric = integrate_log_pieces(lambda t: drift_exponent / t,
                                     1.0, ten_years)
assert abs(drift_log - drift_numeric) < 1e-7
drift_factor = np.exp(drift_log)
exponent_error = rms_long / np.log(ten_years / 1.0)

# White noise in the read band: thermal plus shot is an upper bound
current = voltage / resistance
thermal = 4 * const.k * temperature / resistance
shot = 2 * const.e * current
barrier_noise = shot / np.tanh(const.e * voltage
                               / (2 * const.k * temperature))
assert max(thermal, shot) < barrier_noise < thermal + shot
white_variance = (thermal + shot) * f_high / current**2
ratio_white = np.sqrt((K * log_long + white_variance)
                      / (K * log_short + white_variance))

# Few fluctuators: Poisson counts in the fast band and the added slow band
per_efold = 4 * K / step**2
mean_fast = per_efold * log_short
mean_slow = per_efold * (log_long - log_short)
fast, slow = np.meshgrid(np.arange(1, 61), np.arange(0, 61), indexing="ij")
weight = poisson.pmf(fast, mean_fast) * poisson.pmf(slow, mean_slow)
weight /= weight.sum()
cell_ratio = np.sqrt(1 + slow / fast)
order = np.argsort(cell_ratio, axis=None)
cumulative = np.cumsum(weight.ravel()[order])
low_ratio, high_ratio = cell_ratio.ravel()[order][
    np.searchsorted(cumulative, [0.1, 0.9])]
prob_above_two = weight[slow > 3 * fast].sum()

# Sampling check of the Poisson sums: scatter fluctuators uniformly in ln(tau)
# over many cells. Both calculations assign each fluctuator wholly to one band,
# so this does not test that approximation.
cells = 50000
totals = rng.poisson(per_efold * log_long, cells)
owner = np.repeat(np.arange(cells), totals)
position = rng.uniform(0, log_long, owner.size)
count_fast = np.bincount(owner[position < log_short], minlength=cells)
count_slow = totals - count_fast
valid = count_fast > 0
sampled = np.mean(count_slow[valid] > 3 * count_fast[valid])
assert abs(sampled - prob_above_two) < 0.01

# Output
print(f"Upper cutoff: {f_high:.3e} Hz")
print(f"First lower cutoff: {f_short:.1f} Hz")
print(f"Ten years: {ten_years:.4e} s")
print(f"Second lower cutoff: {f_long:.4e} Hz")
print(f"Logarithm, 1 Hz cutoff: {log_short:.4f}")
print(f"Logarithm, ten-year cutoff: {log_long:.4f}")
print(f"Decades, 1 Hz cutoff: {log_short / np.log(10):.3f}")
print(f"Decades, ten-year cutoff: {log_long / np.log(10):.3f}")
print(f"Variance ratio: {log_long / log_short:.4f}")
print(f"RMS ratio: {ratio:.4f}")
print(f"RMS ratio from numerical areas: {np.sqrt(area_long/area_short):.4f}")
print(f"Lower cutoff doubling the rms: {f_double:.2e} Hz")
print(f"Its inverse: {1 / f_double / const.Julian_year:.2e} years")
print(f"RMS ratio if upper cutoff were 1 kHz: {ratio_khz:.3f}")
print(f"Noise strength K: {K:.1e} (dimensionless)")
print(f"Relative rms, 1 Hz cutoff: {100 * rms_short:.3f} %")
print(f"Relative rms, ten-year cutoff: {100 * rms_long:.3f} %")
print(f"Temperature: {temperature:.1f} K; kT: {kB_eV * temperature:.5f} eV")
print(f"Attempt time: {tau0:.1e} s")
print(f"Barrier probed at 1 MHz: {probed_barrier(f_high, temperature):.3f} eV")
print(f"Barrier probed at 1 Hz: {probed_barrier(f_short, temperature):.3f} eV")
print("Barrier probed at ten-year cutoff: "
      f"{probed_barrier(f_long, temperature):.3f} eV")
print(f"Flat barrier range in test: {barrier[0]:.1f} to {barrier[-1]:.1f} eV")
print(f"Record-formula constant: {record_constant:.4f}")
print(f"RMS ratio for mean-subtracted records: {ratio_record:.4f}")
for i, length in enumerate(lengths):
    print(f"Synthetic record, {length} samples, variance/K: "
          f"{measured[i]:.3f}; formula {predicted[i]:.3f}")
for a, value in ratio_exponent.items():
    print(f"RMS ratio for spectral exponent {a:.1f}: {value:.3f}")
print(f"Drift exponent: {drift_exponent:.2f}")
print(f"Resistance drift factor, 1 s to ten years: {drift_factor:.2f}")
print(f"Change of ln(R) by drift: {drift_log:.3f}")
print(f"Drift in ln(R) / ten-year noise rms: {drift_log / rms_long:.1f}")
print(f"Exponent error with end-to-end ln(R) change equal to noise rms: {exponent_error:.2e}")
print(f"Cell resistance: {resistance / 1e6:.2f} MOhm")
print(f"Read voltage: {voltage:.2f} V; current: {current * 1e6:.3f} uA")
print("Thermal relative rms in 1 MHz: "
      f"{100 * np.sqrt(thermal * f_high) / current:.3f} %")
print("Shot relative rms in 1 MHz: "
      f"{100 * np.sqrt(shot * f_high) / current:.3f} %")
print(f"White-noise upper-bound rms: {100 * np.sqrt(white_variance):.3f} %")
print(f"RMS ratio with white noise added: {ratio_white:.4f}")
print(f"Hot temperature: {hot_temperature:.2f} K")
print(f"Factor on both rms values when hot: {hot_rms_factor:.3f}")
print(f"Current step per fluctuator: {100 * step:.1f} %")
print(f"Fluctuators per e-fold of tau: {per_efold:.3f}")
print(f"Mean fluctuators, 1 Hz to 1 MHz: {mean_fast:.2f}")
print(f"Mean added slow fluctuators: {mean_slow:.2f}")
print(f"Cell rms ratio, 10th percentile: {low_ratio:.2f}")
print(f"Cell rms ratio, 90th percentile: {high_ratio:.2f}")
print(f"Probability that cell ratio exceeds 2: {prob_above_two:.3f}")
print(f"Same probability from random cells: {sampled:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Upper cutoff: 1.000e+06 Hz
First lower cutoff: 1.0 Hz
Ten years: 3.1558e+08 s
Second lower cutoff: 3.1688e-09 Hz
Logarithm, 1 Hz cutoff: 13.8155
Logarithm, ten-year cutoff: 33.3854
Decades, 1 Hz cutoff: 6.000
Decades, ten-year cutoff: 14.499
Variance ratio: 2.4165
RMS ratio: 1.5545
RMS ratio from numerical areas: 1.5545
Lower cutoff doubling the rms: 1.00e-18 Hz
Its inverse: 3.17e+10 years
RMS ratio if upper cutoff were 1 kHz: 1.958
Noise strength K: 1.0e-05 (dimensionless)
Relative rms, 1 Hz cutoff: 1.175 %
Relative rms, ten-year cutoff: 1.827 %
Temperature: 300.0 K; kT: 0.02585 eV
Attempt time: 1.0e-13 s
Barrier probed at 1 MHz: 0.369 eV
Barrier probed at 1 Hz: 0.726 eV
Barrier probed at ten-year cutoff: 1.232 eV
Flat barrier range in test: 0.2 to 1.7 eV
Record-formula constant: 0.9151
RMS ratio for mean-subtracted records: 1.5259
Synthetic record, 64 samples, variance/K: 4.380; formula 4.381
Synthetic record, 16384 samples, variance/K: 9.897; formula 9.926
RMS ratio for spectral exponent 0.9: 1.135
RMS ratio for spectral exponent 1.1: 3.019
Drift exponent: 0.10
Resistance drift factor, 1 s to ten years: 7.08
Change of ln(R) by drift: 1.957
Drift in ln(R) / ten-year noise rms: 107.1
Exponent error with end-to-end ln(R) change equal to noise rms: 9.34e-04
Cell resistance: 1.00 MOhm
Read voltage: 0.10 V; current: 0.100 uA
Thermal relative rms in 1 MHz: 0.129 %
Shot relative rms in 1 MHz: 0.179 %
White-noise upper-bound rms: 0.220 %
RMS ratio with white noise added: 1.5390
Hot temperature: 358.15 K
Factor on both rms values when hot: 1.093
Current step per fluctuator: 1.0 %
Fluctuators per e-fold of tau: 0.400
Mean fluctuators, 1 Hz to 1 MHz: 5.53
Mean added slow fluctuators: 7.83
Cell rms ratio, 10th percentile: 1.29
Cell rms ratio, 90th percentile: 2.06
Probability that cell ratio exceeds 2: 0.101
Same probability from random cells: 0.100
ALL CHECKS PASSED
```
